# Haydock recursion for Tamm-Dancoff spectra: moments, errors and terminators: test program

```python
# Haydock continued fraction for the Tamm-Dancoff BSE spectrum (Hartree atomic units).
# H: Hermitian pair Hamiltonian, P: dipole vector, G(z)=<P|(z-H)^-1|P>, mu_m=<P|H^m|P>.
# n Lanczos steps give a_0..a_{n-1}, b_1..b_n (b_0=|P|);  Pi_n=b_0^2 b_1^2...b_n^2.
# G[t]=b_0^2/(z-a_0-b_1^2/(...-b_n^2 t)).  Claims tested:
#  t=0 fixes mu_0..mu_{2n-1}, misses mu_{2n} by Pi_n; t=1/z+a_t/z^2+.. fixes mu_{2n},
#  misses mu_{2n+1} by Pi_n(a_n-a_t); G[t]-G[s]=Pi_n(t-s)/(D_t D_s), D_t=P_n-b_n^2 t P_{n-1};
#  eps(z)=1-(8pi/Omega)[G(z)+G(-z)]; asymptotics of a_n,b_n; ranking of terminators.
import numpy as np, sympy as sp
from fractions import Fraction as Fr
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, block_diag
from scipy.optimize import brentq
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]

# ---------- exact rational arithmetic on a nine-site ring ----------
M, K = 9, 13
Wx = [Fr(2), Fr(1), Fr(1, 2), Fr(1, 3), Fr(1, 4)]
Hx = [[Fr(0)]*M for _ in range(M)]
for r in range(M):
    Hx[r][r] = 5 - Wx[min(r, M-r)]
    for s, h in ((1, Fr(-1)), (2, Fr(-1, 4))):
        Hx[r][(r+s) % M] = h
        Hx[(r+s) % M][r] = h
Px = [Fr(3), Fr(1)] + [Fr(0)]*6 + [Fr(1)]
mv = lambda v: [sum(Hx[i][j]*v[j] for j in range(M)) for i in range(M)]
dot = lambda x, y: sum(p*q for p, q in zip(x, y))
mu, v = [], Px
for m in range(K-1):
    mu.append(dot(Px, v)); v = mv(v)
ax, b2x, v, vold = [], [dot(Px, Px)], Px, [Fr(0)]*M
while dot(v, v) != 0:
    Hv = mv(v); ax.append(dot(v, Hv)/dot(v, v))
    w = [Hv[i] - ax[-1]*v[i] - b2x[-1]*vold[i] for i in range(M)]
    b2x.append(dot(w, w)/dot(v, v)); vold, v = v, w
ev, vec = np.linalg.eigh(np.array(Hx, dtype=float))
bright = ev[(vec.T @ np.array(Px, dtype=float))**2 > 1e-12]
nbright = 1 + int(np.sum(np.diff(bright) > 1e-9))
assert len(ax) == nbright < M and b2x[-1] == 0
def fraction_moments(n, tail):          # expansion of the fraction in u=1/z
    f = tail
    for j in range(n-1, -1, -1):
        den = [Fr(1)] + [-b2x[j+1]*f[k] for k in range(K-1)]
        den[1] -= ax[j]
        inv = [Fr(1)]
        for k in range(1, K-1):
            inv.append(-sum(den[i]*inv[k-i] for i in range(1, k+1)))
        f = [Fr(0)] + inv
    return [b2x[0]*c for c in f[1:]]
u = sp.symbols('u')                     # square-root tail with a_t=1, b_t=2
ser = sp.expand((1-u-sp.series(sp.sqrt(1-2*u-15*u**2), u, 0, K+2).removeO())/(8*u))
sq_tail = [Fr(int(ser.coeff(u, k).p), int(ser.coeff(u, k).q)) for k in range(K)]
hank = lambda n: sp.Matrix(n, n, lambda i, j: sp.Rational(mu[i+j].numerator, mu[i+j].denominator)).det()
print("Nine-site ring (model energy unit): steps to termination", len(ax), "= bright levels", nbright)
print(" a_0, a_1 =", ax[0], ax[1], "; b_0^2, b_1^2, b_2^2 =", b2x[0], b2x[1], b2x[2])
Pi = b2x[0]
for n in range(1, len(ax)):
    Pi *= b2x[n]
    tr, te = fraction_moments(n, [Fr(0)]*K), fraction_moments(n, sq_tail)
    assert tr[:2*n] == mu[:2*n] and mu[2*n]-tr[2*n] == Pi != 0
    assert te[:2*n+1] == mu[:2*n+1] and mu[2*n+1]-te[2*n+1] == Pi*(ax[n]-1) != 0
    assert hank(n+1)/hank(n) == sp.Rational(Pi.numerator, Pi.denominator)
    print(f" n={n}: mu_2n={float(mu[2*n]):.6g}, truncation defect {float(mu[2*n]-tr[2*n]):.6g},"
          f" terminated defect in mu_2n+1 {float(mu[2*n+1]-te[2*n+1]):.6g}")
assert fraction_moments(len(ax), [Fr(0)]*K) == mu

# ---------- chain-crystal model ----------
E0, t1, t2, alat, Omega, epsb, r0, J, d0, eta, N = 0.20, 0.03, 0.005, 8.0, 512.0, 5.0, 8.0, 0.005, 1.0, 0.003, 600
Emin, Emax = E0-2*t1-2*t2, E0+2*t1-2*t2
Wsite = lambda r: 1/(epsb*np.sqrt((alat*r)**2 + r0**2))
def parts(n, bottom=Emin, scale=1.0):   # direct part D-W and dipole/sqrt(N) for one band
    i = np.arange(n); k = 2*np.pi*i/n
    E = bottom + scale*(2*t1*(1-np.cos(k)) + 2*t2*(1-np.cos(2*k)))
    Wq = np.fft.fft(Wsite(np.minimum(i, n-i))).real/n
    return np.diag(E) - Wq[(i[:, None]-i[None, :]) % n], d0*Emin/E/np.sqrt(n)
def even(n):                            # orthonormal even combinations of k and -k
    S = np.zeros((n, n//2+1))
    for j in range(n//2+1):
        S[j, j] = 1; S[-j % n, j] = 1
    return S/np.linalg.norm(S, axis=0)
def lanczos(H, P, n, reorth=True):
    U = np.zeros((len(P), n+1), dtype=H.dtype); a = np.zeros(n); b = np.zeros(n+1)
    b[0] = np.linalg.norm(P); U[:, 0] = P/b[0]
    for j in range(n):
        w = H @ U[:, j]; a[j] = np.vdot(U[:, j], w).real
        w = w - a[j]*U[:, j] - (b[j]*U[:, j-1] if j else 0)
        if reorth:
            for _ in range(2):
                w = w - U[:, :j+1] @ (U[:, :j+1].conj().T @ w)
        b[j+1] = np.linalg.norm(w)
        if b[j+1] > 1e-13: U[:, j+1] = w/b[j+1]
    return a, b, U
def cf(z, a, b, n, t=0.0):
    g = t
    for j in range(n-1, -1, -1): g = 1/(z - a[j] - b[j+1]**2*g)
    return b[0]**2*g
def t_sqrt(z, a, b):
    return (z-a - np.sqrt(z-a-2*b)*np.sqrt(z-a+2*b))/(2*b*b)
def t_per2(z, a1, a2, b1, b2):
    x, y = z-a1, z-a2
    B = x*y - b1**2 + b2**2; s = np.sqrt(B*B - 4*x*y*b2**2)
    p, m = (B+s)/(2*x*b2**2), (B-s)/(2*x*b2**2)
    return np.where(p.imag < 0, p, m)
def spectral(H, P):
    E, V = np.linalg.eigh(H); return E, np.abs(V.conj().T @ P)**2
Gsum = lambda z, E, w: np.sum(w[None, :]/(np.atleast_1d(z)[:, None]-E[None, :]), axis=1)
eps2 = lambda G: -8*np.pi/Omega*G.imag

# prefactor and singlet factor: finite field with explicit spin, 8 k-points
n8 = 8; D8, p8 = parts(n8); X8 = J/n8*np.ones((n8, n8)); F = 1e-4
Hf = block_diag(np.zeros((1, 1)), np.block([[D8+X8, X8], [X8, D8+X8]]))
Hf[0, 1:] = Hf[1:, 0] = F*np.sqrt(n8)*np.r_[p8, p8]
alpha_ff = -2*np.linalg.eigvalsh(Hf)[0]/F**2/n8
S8 = even(n8); a8, b8, _ = lanczos(S8.T @ (D8+2*X8) @ S8, S8.T @ p8, 5)
assert abs(alpha_ff/(-4*cf(0.0, a8, b8, 5)) - 1) < 1e-4     # fourth-order field term ~1e-5
print(f"8 k-points: polarizability/cell finite field {alpha_ff:.4f}, -4G(0) {-4*cf(0.0,a8,b8,5):.4f} bohr^3")

# closed-form terminators against quadrature and brute-force iteration
ainf, binf = (Emin+Emax)/2, (Emax-Emin)/4
for z in (0.12+1j*eta, 0.17+1j*eta, 0.24+1j*eta):
    q = [quad(lambda x: f(1/(z-x))/(2*np.pi*binf**2), Emin, Emax, weight='alg', wvar=(.5, .5),
              limit=400, epsabs=1e-10, epsrel=1e-10)[0] for f in (np.real, np.imag)]
    assert abs((q[0]+1j*q[1])/t_sqrt(z, ainf, binf) - 1) < 1e-6
zz = np.linspace(0.10, 0.48, 39) + 1j*eta; g = 0*zz
for _ in range(3000): g = 1/(zz-0.27-0.06**2/(zz-0.31-0.10**2*g))
assert np.max(np.abs(g/t_per2(zz, 0.27, 0.31, 0.06, 0.10) - 1)) < 1e-8

print(f"Model: E0={E0} t1={t1} t2={t2} J={J} eta={eta} Ha; a={alat} r0={r0} d0={d0} bohr")
print(f" Omega={Omega} bohr^3, screening {epsb}, N_k={N}; continuum {Emin:.3f}..{Emax:.3f} Ha")
D, P = parts(N); H = D + 2*J/N; S = even(N); He, Pe = S.T @ H @ S, S.T @ P
ph = np.exp(2j*np.pi*np.random.default_rng(1).random(N))
Hc, Pc = ph[:, None]*H*ph.conj()[None, :], ph*P
E, wt = spectral(Hc, Pc)
a, b, U = lanczos(He, Pe, 170); ac, bc, _ = lanczos(Hc, Pc, 30)
assert np.allclose(a[:30], ac, atol=1e-10, rtol=0) and np.allclose(b[:31], bc, atol=1e-10, rtol=0)
print(f" b_0^2 = {b[0]**2:.6f} bohr^2; a_inf = {ainf:.4f}, b_inf = {binf:.4f} Ha")
print(" a_0..a_3, a_19 (Ha):", " ".join(f"{x:.6f}" for x in np.r_[a[:4], a[19]]))
print(" b_1..b_4, b_20 (Ha):", " ".join(f"{x:.6f}" for x in np.r_[b[1:5], b[20]]))
th, vv = eigh_tridiagonal(a[:3], b[1:3]); gw = b[0]**2*vv[0]**2
for m in range(6): assert abs(gw @ th**m/(wt @ E**m) - 1) < 1e-11
assert abs((wt @ E**6 - gw @ th**6)/np.prod(b[:4]**2) - 1) < 1e-6
assert abs(np.sum(gw/(0.15+1j*eta-th)) - cf(0.15+1j*eta, a, b, 3)) < 1e-10
print(" n=3 Gauss nodes (Ha):", np.round(th, 5), "weights (bohr^2):", np.round(gw, 5))
print(f" n=3: mu_6={wt@E**6:.6e}, Gauss {gw@th**6:.6e}, Pi_3={np.prod(b[:4]**2):.4e} bohr^2 Ha^6")
ritz = lambda a, b, n: eigh_tridiagonal(a[:n], b[1:n], eigvals_only=True)
low = [ritz(a, b, n)[0]-E[0] for n in (5, 10, 20, 40)]
assert low[0] > low[1] > low[2] > 0 and abs(low[3]) < 1e-8
print(f"Exciton {E[0]:.6f} Ha = {E[0]*EV:.4f} eV; binding {Emin-E[0]:.6f} Ha = {(Emin-E[0])*EV:.4f} eV")
print(f" weight fraction {wt[0]/wt.sum():.4f}; Ritz error n=5,10,20: {low[0]:.2e} {low[1]:.2e} {low[2]:.2e} Ha")
st = [1-16*np.pi/Omega*cf(0.0, a, b, n) for n in range(1, 7)]; stx = 1+16*np.pi/Omega*np.sum(wt/E)
assert np.all(np.diff(st) > 0) and 0 < stx-st[4] < 1e-6
print(f" static eps: n=1,2,3 {st[0]:.6f} {st[1]:.6f} {st[2]:.6f}; exact {stx:.6f}")

# error identity and tail scaling at mid-band
z0 = ainf + 1j*eta; G0 = Gsum(z0, E, wt)[0]; dt = {}
for n in (20, 40):
    Q = np.eye(len(Pe)) - U[:, :n] @ U[:, :n].T
    tex = U[:, n] @ np.linalg.solve(z0*np.eye(len(Pe)) - Q @ He @ Q, U[:, n].astype(complex))
    assert abs(cf(z0, a, b, n, tex)/G0 - 1) < 1e-9
    pm, pn = 0.0, 1.0
    for j in range(n): pm, pn = pn, (z0-a[j])*pn - b[j]**2*pm
    for name, t in (("trunc", 0.0), ("edge", t_sqrt(z0, ainf, binf)), ("last", t_sqrt(z0, a[n-1], b[n]))):
        pred = np.prod(b[:n+1]**2)*(tex-t)/((pn-b[n]**2*tex*pm)*(pn-b[n]**2*t*pm))
        assert abs((G0-cf(z0, a, b, n, t))/pred - 1) < 1e-5
        dt[name, n] = abs(1-t/tex)
    print(f"Mid-band n={n}: relative tail error edge {dt['edge',n]:.3e}, last {dt['last',n]:.3e}")
assert 1.6 < dt['edge', 20]/dt['edge', 40] < 2.4 and 3.0 < dt['last', 20]/dt['last', 40] < 5.5
assert dt['last', 20] < dt['edge', 20]/3
rate = np.log(abs(G0-cf(z0, a, b, 80))/abs(G0-cf(z0, a, b, 40)))/40
qabs = abs(binf*t_sqrt(z0, ainf, binf))
assert abs(rate/(2*np.log(qabs)) - 1) < 0.05
print(f" truncation decay per step: measured {rate:.4f}, 2 ln|q| {2*np.log(qabs):.4f}, |q| {qabs:.5f}")

# Coulomb asymptotics a_n-a_inf ~ alpha/n, b_n-b_inf ~ beta/n from edge matching
Psite = np.fft.fft(P).real/np.sqrt(N)
def edge_overlap(En, R=30, rmax=24):
    # even real-space solution psi_r=(-1)^r phi_r near the upper edge, fast-growing branch
    # removed by phi_R=0; returns <P|psi>/phi_5
    gr = (En - E0 + Wsite(np.arange(R+1.0)))/t2; gr[0] -= 2*J/t2
    phi = np.zeros((R+1, 2)); phi[0, 0] = phi[1, 1] = 1
    phi[2] = (2*t1/t2*phi[1] - gr[0]*phi[0])/2
    for r in range(1, R-1):
        phi[r+2] = t1/t2*(phi[r+1]+phi[r-1]) - gr[r]*phi[r] - phi[abs(r-2)]
    f = phi[:, 0]*phi[R, 1] - phi[:, 1]*phi[R, 0]
    r = np.arange(rmax+1)
    return np.sum(np.where(r == 0, 1, 2)*(-1.0)**r*Psite[r]*f[r])/f[5]
grid = Emax + np.linspace(-0.004, 0.0035, 76); ov = np.array([edge_overlap(x) for x in grid])
cross = np.nonzero(ov[:-1]*ov[1:] < 0)[0]
assert len(cross) >= 1
Ez = brentq(edge_overlap, grid[cross[0]], grid[cross[0]+1], xtol=1e-14)
assert abs(Ez-Emax) < 0.003 and abs(edge_overlap(Ez)) < 1e-6*abs(ov[0])
c = 1/(epsb*alat); lo, hi = -c*np.sqrt(binf/(t1+4*t2)), -c*np.sqrt(binf/(t1-4*t2))
slope = lambda d: 60/(1/d[120] - 1/d[60])      # coefficient of 1/(n-const)
af, bf, _ = lanczos(He, np.linalg.solve(He - Ez*np.eye(len(Pe)), Pe), 125)
al, be, alf, bef = slope(a-ainf), slope(b-binf), slope(af-ainf), slope(bf-binf)
lo_raw = slope(a - b[:-1] - b[1:] - Emin)
print(f"Coulomb tail: c={c:.4f}, m_-={t1+4*t2:.3f}, m_+={t1-4*t2:.3f} Ha; overlap zero E*-Emax={Ez-Emax:.5f} Ha")
print(f" matching: alpha {(lo+hi)/2:.5f}, beta {(hi-lo)/4:.5f}, alpha-2beta {lo:.5f} Ha")
print(f" start P: alpha {al:.5f}, beta {be:.5f}, lower edge {lo_raw:.5f} Ha")
print(f" start (H-E*)^-1 P: alpha {alf:.5f}, beta {bef:.5f} Ha")
assert abs(alf/((lo+hi)/2) - 1) < 0.1 and abs(bef/((hi-lo)/4) - 1) < 0.1
assert abs(lo_raw/lo - 1) < 0.1 and abs(be/((hi-lo)/4) - 1) > abs(bef/((hi-lo)/4) - 1)

z = np.linspace(0.10, 0.27, 700) + 1j*eta; ref = eps2(Gsum(z, E, wt))
def l1(G, ref):
    assert np.all(eps2(G) > 0)
    return np.sum(np.abs(eps2(G)-ref))/np.sum(ref)
print(f"Spectrum: peak eps2 {ref.max():.3f} at {z[ref.argmax()].real:.4f} Ha; mid-band eps2 {eps2(G0):.4f}")
for n in (10, 20, 40):
    e = [l1(cf(z, a, b, n, t), ref) for t in (0*z, t_sqrt(z, ainf, binf), t_sqrt(z, a[n-1], b[n]))]
    if n >= 20: assert e[1] < e[0]/4 and e[2] < e[0]/4
    print(f" n={n}: integrated relative error trunc {e[0]:.2e}, edge {e[1]:.2e}, last {e[2]:.2e}")
ap, bp, Up = lanczos(He, Pe, 250, reorth=False)
loss = np.max(np.abs(Up.T @ Up - np.eye(251))); copies = int(np.sum(np.abs(ritz(ap, bp, 250)-E[0]) < 1e-7))
perr = np.max(np.abs(eps2(cf(z, ap, bp, 250))-ref))/ref.max()
assert loss > 1e-3 and copies >= 2 and perr < 1e-8
print(f"Plain Lanczos n=250: overlap loss {loss:.2f}, exciton copies {copies}, eps2 error {perr:.1e}")

# ---------- two continua separated by a gap ----------
z = np.linspace(0.10, 0.47, 900) + 1j*eta; S2 = block_diag(S, S); gain = {}
for label, scale in (("equal", 1.0), ("unequal", 0.5)):
    D2, P2 = parts(N, 0.33, scale)
    Ht, Pt = S2.T @ (block_diag(D, D2) + 2*J/N) @ S2, S2.T @ np.r_[P, P2]
    Et, wtt = spectral(Ht, Pt); ref = eps2(Gsum(z, Et, wtt)); a, b, _ = lanczos(Ht, Pt, 170)
    e1, e2, e3, e4 = Emin, Emax, 0.33, 0.33+scale*(Emax-Emin)
    I = lambda f, x0, x1: quad(f, x0, x1, weight='alg', wvar=(-.5, -.5))[0]
    c0 = I(lambda x: x/np.sqrt((x-e1)*(e4-x)), e2, e3)/I(lambda x: 1/np.sqrt((x-e1)*(e4-x)), e2, e3)
    h1 = I(lambda x: (c0-x)/np.pi/np.sqrt((e3-x)*(e4-x)), e1, e2)
    h2 = I(lambda x: (x-c0)/np.pi/np.sqrt((x-e1)*(x-e2)), e3, e4)
    assert abs(h1+h2-1) < 1e-7
    jump = np.max(np.abs(a[82:102]-a[80:100]))
    err = np.mean([[l1(cf(z, a, b, n, t), ref) for t in
                    (0*z, t_sqrt(z, a[n-1], b[n]), t_per2(z, a[n-2], a[n-1], b[n-1], b[n]))]
                   for n in range(30, 50)], axis=0)
    gain[label] = (err[2]/err[0], jump)
    print(f"Two bands, {label}: edges {e1:.2f} {e2:.2f} {e3:.2f} {e4:.2f} Ha; harmonic measures {h1:.4f} {h2:.4f}")
    print(f" max|a_n+2 - a_n|, n=80..99: {jump:.5f} Ha")
    print(f" mean error n=30..49: trunc {err[0]:.2e}, constant {err[1]:.2e}, period-2 {err[2]:.2e}")
    if label == "equal":
        mid, dl = (a[98]+a[99])/2, (a[98]-a[99])/2
        Ro, Ri = np.hypot(dl, b[99]+b[100]), np.hypot(dl, b[99]-b[100])
        edges = np.array([mid-Ro, mid-Ri, mid+Ri, mid+Ro])
        print(f" a_98 {a[98]:.5f} a_99 {a[99]:.5f} b_99 {b[99]:.5f} b_100 {b[100]:.5f} Ha")
        print(" period-2 edges from these (Ha):", np.round(edges, 4))
        assert abs(h2-0.5) < 1e-7 and np.max(np.abs(edges-[e1, e2, e3, e4])) < 0.004   # c/n shifts
        assert err[2] < err[0]/3 and err[2] < err[1]/3
    else:
        seq = a[40:168]-a[40:168].mean()
        freq = np.argmax(np.abs(np.fft.rfft(seq*np.hanning(128), 8192)))/8192
        print(f" dominant frequency of a_n: {freq:.4f} cycles per step")
        assert abs(freq-min(h1, h2)) < 0.02
print(f"period-2/truncation error ratio: equal {gain['equal'][0]:.3f}, unequal {gain['unequal'][0]:.3f}")
assert gain["unequal"][0] > 3*gain["equal"][0] and gain["unequal"][1] > 5*gain["equal"][1]
print("no test failed")
```

Output:

```
Nine-site ring (model energy unit): steps to termination 5 = bright levels 5
 a_0, a_1 = 45/22 439253/120252 ; b_0^2, b_1^2, b_2^2 = 11 911/968 3768061/4979526
 n=1: mu_2n=56.375, truncation defect 10.3523, terminated defect in mu_2n+1 27.4622
 n=2: mu_2n=632.891, truncation defect 7.83368, terminated defect in mu_2n+1 22.2438
 n=3: mu_2n=10866.6, truncation defect 14.2392, terminated defect in mu_2n+1 55.0056
 n=4: mu_2n=223112, truncation defect 0.708053, terminated defect in mu_2n+1 3.02053
8 k-points: polarizability/cell finite field 12.9578, -4G(0) 12.9579 bohr^3
Model: E0=0.2 t1=0.03 t2=0.005 J=0.005 eta=0.003 Ha; a=8.0 r0=8.0 d0=1.0 bohr
 Omega=512.0 bohr^3, screening 5.0, N_k=600; continuum 0.130..0.250 Ha
 b_0^2 = 0.496562 bohr^2; a_inf = 0.1900, b_inf = 0.0300 Ha
 a_0..a_3, a_19 (Ha): 0.164236 0.180507 0.177617 0.181141 0.188215
 b_1..b_4, b_20 (Ha): 0.043690 0.027230 0.028192 0.028566 0.029614
 n=3 Gauss nodes (Ha): [0.12199 0.17396 0.22641] weights (bohr^2): [0.23    0.13073 0.13583]
 n=3: mu_6=2.267757e-05, Gauss 2.267701e-05, Pi_3=5.5858e-10 bohr^2 Ha^6
Exciton 0.119428 Ha = 3.2498 eV; binding 0.010572 Ha = 0.2877 eV
 weight fraction 0.3502; Ritz error n=5,10,20: 3.11e-04 1.65e-06 2.59e-11 Ha
 static eps: n=1,2,3 1.296827 1.317255 1.317773; exact 1.317786
Mid-band n=20: relative tail error edge 3.145e-02, last 8.593e-04
Mid-band n=40: relative tail error edge 1.569e-02, last 2.178e-04
 truncation decay per step: measured -0.1005, 2 ln|q| -0.1000, |q| 0.95125
Coulomb tail: c=0.0250, m_-=0.050, m_+=0.010 Ha; overlap zero E*-Emax=0.00037 Ha
 matching: alpha -0.03133, beta -0.00598, alpha-2beta -0.01936 Ha
 start P: alpha -0.03262, beta -0.00667, lower edge -0.01934 Ha
 start (H-E*)^-1 P: alpha -0.03165, beta -0.00617 Ha
Spectrum: peak eps2 2.895 at 0.1195 Ha; mid-band eps2 0.3148
 n=10: integrated relative error trunc 2.10e-01, edge 1.00e-02, last 8.00e-04
 n=20: integrated relative error trunc 6.11e-02, edge 1.33e-03, last 4.55e-05
 n=40: integrated relative error trunc 6.33e-03, edge 6.27e-05, last 9.84e-07
Plain Lanczos n=250: overlap loss 0.47, exciton copies 4, eps2 error 3.6e-12
Two bands, equal: edges 0.13 0.25 0.33 0.45 Ha; harmonic measures 0.5000 0.5000
 max|a_n+2 - a_n|, n=80..99: 0.00043 Ha
 mean error n=30..49: trunc 6.87e-02, constant 2.80e-02, period-2 8.59e-04
 a_98 0.32546 a_99 0.25333 b_99 0.08704 b_100 0.06872 Ha
 period-2 edges from these (Ha): [0.1295 0.2489 0.3298 0.4493]
Two bands, unequal: edges 0.13 0.25 0.33 0.39 Ha; harmonic measures 0.5804 0.4196
 max|a_n+2 - a_n|, n=80..99: 0.03997 Ha
 mean error n=30..49: trunc 3.83e-02, constant 1.64e-02, period-2 1.42e-02
 dominant frequency of a_n: 0.4204 cycles per step
period-2/truncation error ratio: equal 0.012, unequal 0.370
no test failed
```
